\section*{The factor $1/N!$ from symmetrisation, and the leading exchange correction}

\subsection*{Statement}

Consider $N$ identical, non-interacting particles of mass $m$ in a cube of side $L$ and volume $V=L^3$ with periodic boundary conditions, in equilibrium at temperature $T$. Each particle has $g$ internal states of equal energy, and the Hamiltonian is $H=\sum_i \mathbf p_i^2/2m$. The states are symmetric under exchange for bosons ($\eta=+1$) and antisymmetric for fermions ($\eta=-1$). With $\beta=1/k_BT$ and $n=N/V$, the thermal wavelength and the degeneracy parameter are
\begin{equation}
\Lambda=\frac{h}{\sqrt{2\pi m k_BT}},\qquad x=\frac{n\Lambda^3}{g}.
\label{eq:def}
\end{equation}
The symbol $\lim$ denotes the thermodynamic limit, $N,V\to\infty$ at fixed $n$ and $T$.

\textbf{(i)} The canonical partition function $Z_N$ is a sum over the $N!$ permutations of the particles, with the common prefactor $1/N!$. In the thermodynamic limit the ratio of the identity term to the classical expression
\begin{equation}
Z_{\mathrm{cl}}=\frac{g^N}{N!\,h^{3N}}\int e^{-\beta H}\,d^{3N}p\,d^{3N}r
=\frac{1}{N!}\left(\frac{gV}{\Lambda^3}\right)^{N}
\label{eq:cl}
\end{equation}
tends to one.

\textbf{(ii)} Every other permutation $P$, which sends $i$ to $Pi$, carries under the position integral the factor
\begin{equation}
\prod_{i=1}^N \exp\left(-\frac{\pi|\mathbf r_i-\mathbf r_{Pi}|^2}{\Lambda^2}\right),
\label{eq:gauss}
\end{equation}
each Gaussian being summed over the periodic images. For fermions the term also carries the sign of $P$.

\textbf{(iii)} For small $x$ these permutations change $\ln Z_N$ per particle by
\begin{equation}
\Delta\equiv\lim\frac1N\ln\frac{Z_N}{Z_{\mathrm{cl}}}
=\frac{\eta\,x}{2^{5/2}}+\left(\frac1{3^{5/2}}-\frac1{16}\right)x^2+O(x^3).
\label{eq:main}
\end{equation}

Both statistics therefore share the limit \eqref{eq:cl} as $x\to0$. The leading correction is of order $n\Lambda^3$; it lowers the free energy $-k_BT\ln Z_N$ of bosons and raises that of fermions. The first derivation gives all three statements. The second obtains \eqref{eq:cl} and \eqref{eq:main} without a sum over permutations.

\subsection*{First derivation: permutations in the canonical trace}

\paragraph{The projector.}
Let $\hat P$ permute the positions and internal states of $N$ labelled particles, and let $c(P)$ be the number of cycles of $P$, fixed points included. The sign of $P$ is $(-1)^{N-c(P)}$. Define
\begin{equation}
\hat S=\frac1{N!}\sum_P \eta^{N-c(P)}\hat P .
\label{eq:proj}
\end{equation}
This operator is Hermitian, because $P$ and its inverse have the same sign. Signs multiply, and each permutation arises $N!$ times as a product of two, so $\hat S^2=\hat S$; this condition fixes the prefactor $1/N!$. Since $\hat P\hat S=\eta^{N-c(P)}\hat S$, and $\hat S$ leaves states of the required symmetry unchanged, it projects onto those states. It commutes with $H$, so
\begin{equation}
Z_N=\mathrm{Tr}\left(\hat S\,e^{-\beta H}\right),
\label{eq:trace}
\end{equation}
where the trace runs over the unsymmetrised product space.

\paragraph{The position representation.}
The one-particle eigenstates are plane waves with $\mathbf k=2\pi\mathbf j/L$, where $\mathbf j$ is a vector of integers, and energies $\epsilon_{\mathbf k}=\hbar^2k^2/2m$. Poisson summation turns the one-particle matrix element of the Boltzmann operator, between points separated by $\mathbf r$, into
\begin{equation}
K_\beta(\mathbf r)=\frac1V\sum_{\mathbf k}e^{i\mathbf k\cdot\mathbf r-\beta\epsilon_{\mathbf k}}
=\frac1{\Lambda^3}\sum_{\mathbf j}\exp\left(-\frac{\pi|\mathbf r+L\mathbf j|^2}{\Lambda^2}\right).
\label{eq:kernel}
\end{equation}
The operator $e^{-\beta H}$ is a product of one-particle operators. In the trace the internal state must be the same along each cycle, which gives one factor $g$ per cycle. Hence
\begin{equation}
Z_N=\frac1{N!}\sum_P\eta^{N-c(P)}g^{c(P)}\int\prod_{i=1}^N K_\beta(\mathbf r_i-\mathbf r_{Pi})\,d^{3N}r .
\label{eq:sum}
\end{equation}
Together with \eqref{eq:kernel}, this proves (ii).

\paragraph{Cycles.}
The integral in \eqref{eq:sum} factorises over cycles. The convolution of $K_\beta$ with $K_{\beta'}$ is $K_{\beta+\beta'}$, and replacing $\beta$ by $\ell\beta$ multiplies $\Lambda$ by $\sqrt\ell$. A cycle of length $\ell$ thus contributes, apart from its sign,
\begin{equation}
gV K_{\ell\beta}(0)=\frac{\vartheta_\ell}{\ell^{3/2}\,y},\qquad
y=\frac{\Lambda^3}{gV}=\frac xN,\qquad
\vartheta_\ell=\sum_{\mathbf j}e^{-\pi L^2|\mathbf j|^2/\ell\Lambda^2}.
\label{eq:cycle}
\end{equation}
At fixed $\ell$ the difference $\vartheta_\ell-1$ falls exponentially in $L^2$, and so faster than any power of $N=nL^3$.

The identity consists of $N$ cycles of length one and contributes $\vartheta_1^N/(N!\,y^N)$, with $\vartheta_1^N\to1$. Since $h^{-3}\int e^{-\beta p^2/2m}\,d^3p=\Lambda^{-3}$, the quantity $1/(N!\,y^N)$ is the phase-space integral \eqref{eq:cl}. This proves (i).

\paragraph{The exchange terms.}
A term of fixed order in $y$ involves a bounded set of cycle lengths and a count that is polynomial in $N$. Setting $\vartheta_\ell=1$ therefore leaves its limit unchanged. The ratio $R_N=Z_N/Z_{\mathrm{cl}}$ then becomes
\begin{equation}
R_N=\sum_P\ \prod_{\text{cycles of }P}\frac{(\eta y)^{\ell-1}}{\ell^{3/2}} .
\label{eq:ratio}
\end{equation}
The first order comes from the $N(N-1)/2$ transpositions. The second comes from the $N(N-1)(N-2)/3$ three-cycles and the $N(N-1)(N-2)(N-3)/8$ pairs of disjoint transpositions:
\begin{equation}
\begin{split}
R_N=1&+\eta\,\frac{N(N-1)}{2^{5/2}}\,y\\
&+N(N-1)(N-2)\left[\frac1{3^{5/2}}+\frac{N-3}{64}\right]y^2+O(y^3).
\end{split}
\label{eq:Rseries}
\end{equation}
At fixed $x$ these terms grow as $N$ and $N^2$. In the logarithm the parts proportional to $N^4y^2$ cancel:
\begin{equation}
\ln R_N=N(N-1)\left\{\frac{\eta\,y}{2^{5/2}}+\left[\frac{N-2}{3^{5/2}}-\frac{2N-3}{32}\right]y^2\right\}+O(y^3).
\label{eq:logR}
\end{equation}

A corresponding cancellation occurs at each order. Particle $N$ can be placed in a cycle of length $\ell$ in $(N-1)\cdots(N-\ell+1)$ ways, and the remaining particles contribute $R_{N-\ell}$, with $R_0=1$. Summing over $\ell$, dividing by $R_N$ and writing $\rho_N=R_{N-1}/R_N$ gives
\begin{equation}
\rho_N=1-\sum_{\ell\ge2}\frac{(\eta y)^{\ell-1}}{\ell^{3/2}}\,(N-1)\cdots(N-\ell+1)\,\rho_N\rho_{N-1}\cdots\rho_{N-\ell+1},
\label{eq:rec}
\end{equation}
where the terms with $\ell>N$ vanish. Each explicit power of $y$ is accompanied by one factor linear in $N$. By induction on $q$, the coefficient of $y^q$ in $\rho_N$, and hence in $\ln\rho_N$, is a polynomial in $N$ of degree at most $q$. In $\ln R_N=-\sum_{M=1}^N\ln\rho_M$ the degree is at most $q+1$. With $y=x/N$, each coefficient of the series of $N^{-1}\ln R_N$ in $x$ thus has a finite limit. Taking this limit term by term in \eqref{eq:logR} gives \eqref{eq:main}.

\subsection*{Second derivation: occupation numbers}

\paragraph{The grand partition function.}
Label the one-particle modes by $a$, which comprises the wave vector and the internal state. A basis of the many-particle states is specified by the occupation numbers $\nu_a$, with $\nu_a=0,1,2,\dots$ for bosons and $\nu_a=0,1$ for fermions. Each set of occupation numbers counts once, and no particle labels appear. For a fugacity $0<z<1$ the sums over the $\nu_a$ converge and are independent:
\begin{equation}
\Xi(z)=\sum_{M=0}^\infty z^M Z_M=\prod_a\left(1-\eta z e^{-\beta\epsilon_a}\right)^{-\eta}.
\label{eq:Xi}
\end{equation}
The logarithm of each factor is a smooth function of momentum with Gaussian decay. For $V\to\infty$ the sum over modes therefore becomes $gVh^{-3}\int d^3p$. Expanding the logarithm and integrating each Gaussian gives
\begin{equation}
\lim\frac{\ln\Xi}{V}=\frac g{\Lambda^3}f_{5/2}(z),\qquad
f_s(z)=\sum_{\ell=1}^\infty\frac{\eta^{\ell-1}z^\ell}{\ell^{s}} .
\label{eq:f}
\end{equation}

\paragraph{The factorial.}
The term of $\ln\Xi$ linear in $z$ is the same for both statistics. Its exponential is
\begin{equation}
\exp\left(\frac{zgV}{\Lambda^3}\right)=\sum_{M=0}^\infty\frac{z^M}{M!}\left(\frac{gV}{\Lambda^3}\right)^M ,
\label{eq:poisson}
\end{equation}
and the coefficient of $z^N$ is \eqref{eq:cl}. On this route $1/N!$ enters as a coefficient of the exponential series.

\paragraph{Return to fixed particle number.}
To include the higher powers of $z$, let $w_N=z^NZ_N/\Xi$ be the probability of finding $N$ particles in the grand ensemble. Then
\begin{equation}
\ln Z_N=\ln\Xi-N\ln z+\ln w_N .
\label{eq:w}
\end{equation}
Choose $z$ so that the mean particle number $z\,\partial_z\ln\Xi$ equals $N$. In the limit this condition reads
\begin{equation}
x=f_{3/2}(z).
\label{eq:number}
\end{equation}
The variance of the particle number is $\sigma^2=(z\,\partial_z)^2\ln\Xi$. It is the sum over modes of the positive terms $\bar\nu_a(1+\eta\bar\nu_a)$, where $\bar\nu_a$ is the mean occupation, and $\sigma^2/V$ tends to $g f_{1/2}(z)/\Lambda^3>0$. Thus $f_{3/2}$ increases with $z$, and \eqref{eq:number} has a single root in $0<z<1$ provided that $x<f_{3/2}(1)$. This bound is $\zeta(3/2)=2.61$ for bosons and $(1-2^{-1/2})\,\zeta(3/2)=0.765$ for fermions, with $\zeta$ the Riemann zeta function.

The particle number is a sum of independent geometric (boson) or Bernoulli (fermion) variables. Their means are bounded by $z/(1-z)$, and their total variance diverges in proportion to $N$. Under these conditions the local central limit theorem gives $w_N\sqrt{2\pi\sigma^2}\to1$, so that $N^{-1}\ln w_N\to0$. Equation \eqref{eq:w} then yields $\lim N^{-1}\ln Z_N=f_{5/2}(z)/x-\ln z$. Stirling's formula gives $\lim N^{-1}\ln Z_{\mathrm{cl}}=1-\ln x$. The difference is
\begin{equation}
\Delta=\frac{f_{5/2}(z)}{x}-1-\ln\frac zx .
\label{eq:closed}
\end{equation}

\paragraph{Expansion.}
The function $f_{3/2}$ is analytic at $z=0$ with unit slope, so \eqref{eq:number} has an analytic inverse near $x=0$:
\begin{equation}
z=x-\frac{\eta\,x^2}{2^{3/2}}+\left(\frac14-\frac1{3^{3/2}}\right)x^3+O(x^4).
\label{eq:z}
\end{equation}
Substitution gives
\begin{equation}
\frac{f_{5/2}(z)}{x}-1=-\frac{\eta\,x}{2^{5/2}}+\left(\frac18-\frac2{3^{5/2}}\right)x^2+O(x^3)
\label{eq:first}
\end{equation}
and
\begin{equation}
\ln\frac zx=-\frac{\eta\,x}{2^{3/2}}+\left(\frac3{16}-\frac1{3^{3/2}}\right)x^2+O(x^3).
\label{eq:second}
\end{equation}
Subtracting \eqref{eq:second} from \eqref{eq:first} reproduces \eqref{eq:main}.

\subsection*{What each route assumes}

Both routes assume thermal equilibrium, states of a single exchange symmetry, no interactions or external potential, a quadratic dispersion, $g$ degenerate internal states and a periodic cube. Neither inserts $1/N!$ as a separate postulate.

The first route works at fixed $N$ and imposes the symmetry through the projector \eqref{eq:proj}. It uses the absence of interactions to factorise $e^{-\beta H}$ over particles. Equation \eqref{eq:sum} holds for any $N$, $L$ and $T>0$. The passage to \eqref{eq:main} assumes that the thermodynamic limit may be taken term by term in the series in $x$: the recursion \eqref{eq:rec} shows that each coefficient has a limit, but does not establish convergence of the series.

The second route imposes the symmetry through the allowed occupation numbers, and uses the absence of interactions to factorise $\Xi$ over modes. It requires $z<1$, that is $x<f_{3/2}(1)$, and relies on the local central limit theorem to return to fixed $N$. It gives \eqref{eq:closed} throughout that range and shows that the series \eqref{eq:main} converges near $x=0$. Being a limit per particle, \eqref{eq:closed} leaves undetermined any factor in $Z_N$ whose logarithm grows more slowly than $N$.

\subsection*{Example: conduction electrons in a model semiconductor}

Treat the electrons as an ideal Fermi gas in one isotropic parabolic valley, with an assumed effective mass $m=0.3\,m_e$, where $m_e$ is the free-electron mass, and an assumed degeneracy $g=2$ for spin. At $T=300$~K the model has $\Lambda=7.86$~nm and $g/\Lambda^3=4.12 \times 10^{18}$~cm$^{-3}$. The three densities below all satisfy $x<f_{3/2}(1)$.

\begin{center}
\begin{tabular}{ccccc}
\hline
$n$ (cm$^{-3}$) & $x$ & $-x/2^{5/2}$ & two terms of \eqref{eq:main} & $\Delta$ from \eqref{eq:closed}\\
\hline
$10^{16}$ & $0.00243$ & $-4.2872 \times 10^{-4}$ & $-4.2871 \times 10^{-4}$ & $-4.2871 \times 10^{-4}$\\
$10^{17}$ & $0.0243$ & $-0.0042872$ & $-0.0042862$ & $-0.0042862$\\
$10^{18}$ & $0.243$ & $-0.042872$ & $-0.042775$ & $-0.042775$\\
\hline
\end{tabular}
\end{center}

At the highest density the first-order term differs from \eqref{eq:closed} by $0.23$\,\%. At the middle density a cube of side $1000$~nm holds $N=1.00 \times 10^{5}$ electrons, and the extensive part of $\ln(Z_N/Z_{\mathrm{cl}})$ is $N\Delta=-429$. The condition $x\ll1$ thus makes the exchange correction per particle small, while the correction to $\ln Z_N$ itself grows in proportion to $N$.